# Does a good sigmoidal fit identify the amorphization mechanism?: verification in Python

```python
# Claim under test: amorphization data made by double overlap (three ion hits
# amorphize a point) can be fitted comparably by a defect-stimulated law over
# a limited fluence range; a good sigmoidal fit does not prove the mechanism.
# phi: fluence in nm^-2 (1 nm^-2 = 1e14 cm^-2); area: damage area per ion, nm^2
# overlap:    f = 1 - exp(-x) (1 + x + x^2/2),  x = area*phi
# stimulated: df/dphi = (1-f) (sa + ss*f),  sa, ss: cross-sections in nm^2
# lam: smallest squared distance between the noise-free curves / noise variance
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, leastsq
from scipy.special import gammaincinv
from scipy.stats import chi2, ncx2, gamma

rng = np.random.default_rng(12345)
AREA = 5.0
NOISE = 0.03
N = 12
limited = np.linspace(0.30, 1.00, N)
wide = np.geomspace(0.08, 1.60, N)


def overlap(phi, area):
    x = area * phi
    return 1 - np.exp(-x) * (1 + x + x * x / 2)


def stimulated(phi, sa, ss, f0=0.0):
    q = (1 - f0) / (sa + ss * f0) * np.exp(-(sa + ss) * phi)
    return (1 - q * sa) / (1 + q * ss)


def fit(model, phi, data, start):
    # logarithms of the parameters keep the cross-sections positive
    result = leastsq(lambda p: model(phi, *np.exp(p)) - data,
                     np.log(start), full_output=True)
    assert result[4] in (1, 2, 3, 4)
    return np.exp(result[0]), float(np.sum(result[2]['fvec'] ** 2))


# Spatial simulation: ions with a disk footprint on a periodic surface
side, radius = 600, 5
offset = np.minimum(np.arange(side), side - np.arange(side))
disk = (offset[:, None] ** 2 + offset[None, :] ** 2 <= radius ** 2).astype(float)
disk_cells = int(disk.sum())
disk_ft = np.fft.rfft2(disk)


def hit_map(x):
    ions = int(round(x * side * side / disk_cells))
    places = rng.integers(0, side * side, ions)
    hits = np.bincount(places, minlength=side * side).reshape(side, side)
    return np.rint(np.fft.irfft2(np.fft.rfft2(hits) * disk_ft, s=hits.shape))


phi_half = brentq(lambda p: overlap(p, AREA) - 0.5, 0.01, 2)
x_half = AREA * phi_half
phi_more = 0.16
x_more = AREA * phi_more
for x in (1.0, 4.0):
    simulated = np.mean([np.mean(hit_map(x) >= 3) for _ in range(6)])
    # tolerance covers the finite simulated surface
    assert abs(simulated - overlap(x, 1.0)) < 0.015
before, after = [], []
for _ in range(6):
    amorphous = hit_map(x_half) >= 3
    before.append(amorphous.mean())
    # anneal: crystalline points forget their hits, amorphous ones remain
    after.append((amorphous | (hit_map(x_more) >= 3)).mean())
sim_reset_gain = np.mean(after) - np.mean(before)
reset_gain = 0.5 * overlap(phi_more, AREA)
assert abs(np.mean(before) - 0.5) < 0.015
assert abs(sim_reset_gain - reset_gain) < 0.005

# Noise-free best fits, checked against a scan for a lower minimum
best, ssq = {}, {}
sa_grid = np.linspace(0.01, 1.5, 150)[:, None, None]
ss_grid = np.linspace(0.5, 8.0, 150)[None, :, None]
for name, phi in (('limited', limited), ('wide', wide)):
    target = overlap(phi, AREA)
    best[name], ssq[name] = fit(stimulated, phi, target, (0.4, 4.0))
    scan = np.sum((stimulated(phi, sa_grid, ss_grid) - target) ** 2, axis=2)
    assert scan.min() >= ssq[name] - 1e-10
sa, ss = best['limited']
assert ssq['wide'] > 2 * ssq['limited']

# Stimulated solution against direct integration, from zero and from one half
for f0 in (0.0, 0.5):
    ode = solve_ivp(lambda p, f: (1 - f) * (sa + ss * f), (0, 1), [f0],
                    rtol=1e-10, atol=1e-12)
    assert abs(ode.y[0, -1] - stimulated(1.0, sa, ss, f0)) < 1e-7


# Overlap curve rewritten as growth whose rate depends only on f
def rate_per_crystal(f):
    x = gammaincinv(3, f)
    return AREA * (x * x / 2) / (1 + x + x * x / 2)


ode = solve_ivp(lambda p, f: (1 - f) * rate_per_crystal(f), (0.06, 1.6),
                [overlap(0.06, AREA)], t_eval=[0.3, 0.8, 1.6],
                rtol=1e-9, atol=1e-11)
assert np.max(np.abs(ode.y[0] - overlap(ode.t, AREA))) < 1e-6
assert abs(rate_per_crystal(1e-6) / (AREA / 2 * 6e-6 ** (2 / 3)) - 1) < 0.02


def log_slope(curve, phi):
    return np.log(curve(phi * 1.01) / curve(phi / 1.01)) / (2 * np.log(1.01))


slope_overlap = log_slope(lambda p: overlap(p, AREA), 0.002)
slope_stim = log_slope(lambda p: stimulated(p, sa, ss), 0.002)
assert abs(slope_overlap - 3) < 0.03 and abs(slope_stim - 1) < 0.03

# One noisy data set over the limited range
data = overlap(limited, AREA) + NOISE * rng.standard_normal(N)
(area_fit,), ssq_o = fit(overlap, limited, data, (AREA,))
stim_fit, ssq_s = fit(stimulated, limited, data, best['limited'])
total = np.sum((data - data.mean()) ** 2)

# Many data sets: acceptance at the 5 percent level and model preference
trials = 800
table = []
for name, phi in (('limited', limited), ('wide', wide)):
    for noise in (0.03, 0.01):
        chi_o, chi_s = np.empty(trials), np.empty(trials)
        truth = overlap(phi, AREA)
        for i in range(trials):
            sample = truth + noise * rng.standard_normal(N)
            chi_o[i] = fit(overlap, phi, sample, (AREA,))[1] / noise ** 2
            chi_s[i] = fit(stimulated, phi, sample, best[name])[1] / noise ** 2
        lam = ssq[name] / noise ** 2
        limit_s = chi2.ppf(0.95, N - 2)
        pass_s = np.mean(chi_s < limit_s)
        pass_o = np.mean(chi_o < chi2.ppf(0.95, N - 1))
        gap = chi_s - chi_o
        # tolerances: sampling error plus curvature of the nonlinear fits
        error = gap.std() / np.sqrt(trials)
        assert abs(gap.mean() - (lam - 1)) < 4 * error + 0.05 * lam + 0.2
        assert abs(pass_s - ncx2.cdf(limit_s, N - 2, lam)) < 0.07
        table.append((name, noise, lam, gap.mean(), pass_s, pass_o,
                      np.mean(gap < 0), np.mean(gap + 2 < 0)))
assert table[0][4] > 0.80
assert table[3][4] < table[1][4]

# Continued implantation at f = 0.5, with and without the ideal anneal
plain_gain = overlap(phi_half + phi_more, AREA) - 0.5
stim_gain = stimulated(phi_more, sa, ss, 0.5) - 0.5
assert abs(plain_gain - stim_gain) < 0.03
assert stim_gain > 3 * reset_gain
separation = (stim_gain - reset_gain) / (np.sqrt(2) * NOISE)

# Neglected effects on the signal: damaged crystal and spread of damage area
weight, spread = 0.05, 0.20


def hidden_signal(phi):
    x = AREA * phi
    return weight * np.exp(-x) * (x + x * x / 2)


shape = 1 / spread ** 2
areas = AREA * gamma.ppf((np.arange(400) + 0.5) / 400, shape) / shape


def spread_curve(phi):
    return overlap(np.asarray(phi)[:, None], areas[None, :]).mean(axis=1)


dense = np.linspace(0.001, 1.6, 800)
hidden_max = hidden_signal(dense).max()
spread_max = np.abs(spread_curve(dense) - overlap(dense, AREA)).max()
variants = []
for label, curve in (('damaged-crystal signal',
                      overlap(wide, AREA) + hidden_signal(wide)),
                     ('spread of damage area', spread_curve(wide))):
    miss_o = fit(overlap, wide, curve, (AREA,))[1] / 0.01 ** 2
    miss_s = fit(stimulated, wide, curve, best['wide'])[1] / 0.01 ** 2
    variants.append((label, miss_o, miss_s))

# Thermal recovery between hits: each recovery event removes one stored hit
flux, barrier, attempt = 1e12, 0.8, 1e13       # cm^-2 s^-1, eV, s^-1
hit_rate = AREA * 1e-14 * flux
k_ev = const.k / const.e


def recovery_rate(temperature):
    return attempt * np.exp(-barrier / (k_ev * temperature))


def fraction_with_recovery(ratio, x):
    rates = np.array([[-1, ratio, 0, 0],
                      [1, -1 - ratio, ratio, 0],
                      [0, 1, -1 - ratio, 0],
                      [0, 0, 1, 0]], dtype=float)
    return expm(rates * x)[3, 0]


assert abs(fraction_with_recovery(0, x_half) - 0.5) < 1e-9
f_cold, f_warm = [fraction_with_recovery(recovery_rate(t) / hit_rate, x_half)
                  for t in (80, 300)]
assert abs(f_cold - 0.5) < 1e-6 and f_warm < 0.25

energy_kev, contact = 100.0, 0.01              # keV, W cm^-2 K^-1
heating = energy_kev * 1e3 * const.e * flux / contact
lattice_nm, sputter_yield, layer_nm = 0.565, 5.0, 100.0
density = 8 / lattice_nm ** 3
recession = sputter_yield * wide[-1] / density
concentration = wide[-1] / layer_nm / density

print(f'damage area {AREA:.1f} nm^2; noise {NOISE:.2f}; points {N}')
print(f'limited range {limited[0]*1e14:.1e} to {limited[-1]*1e14:.1e} cm^-2')
print(f'wide range {wide[0]*1e14:.1e} to {wide[-1]*1e14:.1e} cm^-2')
print(f'half-amorphous fluence {phi_half*1e14:.3e} cm^-2, x = {x_half:.3f}')
print('fluence(1e13 cm^-2)  true f  data  overlap fit  stimulated fit')
for p, d in zip(limited, data):
    print(f'{10*p:6.2f} {overlap(p, AREA):7.3f} {d:7.3f} '
          f'{overlap(p, area_fit):7.3f} {stimulated(p, *stim_fit):7.3f}')
print(f'overlap fit: area {area_fit:.3f} nm^2, chi2 {ssq_o/NOISE**2:.2f}, '
      f'R2 {1-ssq_o/total:.4f}')
print(f'stimulated fit: sa {stim_fit[0]:.3f}, ss {stim_fit[1]:.3f} nm^2')
print(f'stimulated fit: chi2 {ssq_s/NOISE**2:.2f}, R2 {1-ssq_s/total:.4f}')
print(f'5% chi2 limits: overlap {chi2.ppf(.95, N-1):.2f}, '
      f'stimulated {chi2.ppf(.95, N-2):.2f}')
for name in ('limited', 'wide'):
    print(f'noise-free fit, {name}: sa {best[name][0]:.3f}, '
          f'ss {best[name][1]:.3f} nm^2, rms gap {np.sqrt(ssq[name]/N):.4f}')
print(f'{trials} data sets per row; last four columns are fractions')
print('range noise lambda mean-dchi2 stim-pass over-pass '
      'stim-lower-chi2 stim-lower-AIC')
for row in table:
    print(f'{row[0]:8s} {row[1]:.2f} {row[2]:6.2f} {row[3]:6.2f} '
          + ' '.join(f'{v:.3f}' for v in row[4:]))
print('rate per crystalline area (nm^2): f, overlap, stimulated line')
for f in (0.01, 0.2, 0.5, 0.8):
    print(f'{f:.2f} {rate_per_crystal(f):.3f} {sa+ss*f:.3f}')
print(f'log slope at 2e11 cm^-2: overlap {slope_overlap:.3f}, '
      f'stimulated {slope_stim:.3f}')
print(f'added fluence after f=0.5: {phi_more*1e14:.1e} cm^-2')
print(f'gain without anneal: overlap {plain_gain:.3f}, stim {stim_gain:.3f}')
print(f'gain after anneal: overlap {reset_gain:.3f} '
      f'(simulated {sim_reset_gain:.3f}), stim {stim_gain:.3f}')
print(f'separation after anneal {separation:.2f} standard deviations (reading noise only)')
print(f'damaged-crystal weight {weight:.2f}: largest signal {hidden_max:.3f}')
print(f'gamma area spread {100*spread:.0f}%: largest change in f {spread_max:.3f}')
for label, miss_o, miss_s in variants:
    print(f'{label}, wide, noise 0.01: lambda overlap {miss_o:.2f}, '
          f'stim {miss_s:.2f}')
print(f'flux {flux:.0e} cm^-2 s^-1: mean wait between hits {1/hit_rate:.1f} s')
print(f'barrier {barrier:.1f} eV, attempt rate {attempt:.0e} s^-1: '
      f'recovery at 300 K {recovery_rate(300):.3f} s^-1')
print(f'f at half fluence with recovery: 80 K {f_cold:.4f}, '
      f'300 K {f_warm:.5f}')
print(f'{energy_kev:.0f} keV, contact {contact:.2f} W cm^-2 K^-1: '
      f'heating {heating:.2f} K')
print(f'sputter yield {sputter_yield:.0f}: recession {recession:.3f} nm '
      'at top fluence')
print(f'implanted atoms in {layer_nm:.0f} nm: {100*concentration:.3f} '
      'atomic % at top fluence')
print('every check passed')
```

It prints:

```
damage area 5.0 nm^2; noise 0.03; points 12
limited range 3.0e+13 to 1.0e+14 cm^-2
wide range 8.0e+12 to 1.6e+14 cm^-2
half-amorphous fluence 5.348e+13 cm^-2, x = 2.674
fluence(1e13 cm^-2)  true f  data  overlap fit  stimulated fit
  3.00   0.191   0.165   0.193   0.218
  3.64   0.274   0.292   0.277   0.287
  4.27   0.360   0.347   0.364   0.361
  4.91   0.444   0.444   0.448   0.438
  5.55   0.524   0.562   0.528   0.515
  6.18   0.597   0.627   0.601   0.590
  6.82   0.662   0.671   0.666   0.659
  7.45   0.719   0.658   0.723   0.722
  8.09   0.768   0.785   0.772   0.776
  8.73   0.810   0.824   0.814   0.822
  9.36   0.846   0.819   0.849   0.860
 10.00   0.875   0.910   0.878   0.890
overlap fit: area 5.030 nm^2, chi2 10.70, R2 0.9842
stimulated fit: sa 0.448, ss 3.942 nm^2
stimulated fit: chi2 14.46, R2 0.9787
5% chi2 limits: overlap 19.68, stimulated 18.31
noise-free fit, limited: sa 0.447, ss 3.907 nm^2, rms gap 0.0113
noise-free fit, wide: sa 0.346, ss 4.556 nm^2, rms gap 0.0224
800 data sets per row; last four columns are fractions
range noise lambda mean-dchi2 stim-pass over-pass stim-lower-chi2 stim-lower-AIC
limited  0.03   1.69   0.73 0.882 0.938 0.378 0.169
limited  0.01  15.24  14.44 0.231 0.953 0.041 0.024
wide     0.03   6.70   5.73 0.644 0.950 0.141 0.076
wide     0.01  60.34  59.13 0.000 0.958 0.000 0.000
rate per crystalline area (nm^2): f, overlap, stimulated line
0.01 0.310 0.487
0.20 1.586 1.229
0.50 2.466 2.401
0.80 3.171 3.573
log slope at 2e11 cm^-2: overlap 2.993, stimulated 1.003
added fluence after f=0.5: 1.6e+13 cm^-2
gain without anneal: overlap 0.174, stim 0.179
gain after anneal: overlap 0.024 (simulated 0.024), stim 0.179
separation after anneal 3.65 standard deviations (reading noise only)
damaged-crystal weight 0.05: largest signal 0.029
gamma area spread 20%: largest change in f 0.024
damaged-crystal signal, wide, noise 0.01: lambda overlap 21.95, stim 30.07
spread of damage area, wide, noise 0.01: lambda overlap 9.56, stim 75.41
flux 1e+12 cm^-2 s^-1: mean wait between hits 20.0 s
barrier 0.8 eV, attempt rate 1e+13 s^-1: recovery at 300 K 0.364 s^-1
f at half fluence with recovery: 80 K 0.5000, 300 K 0.03396
100 keV, contact 0.01 W cm^-2 K^-1: heating 1.60 K
sputter yield 5: recession 0.180 nm at top fluence
implanted atoms in 100 nm: 0.036 atomic % at top fluence
every check passed
```
